\section*{The $x^{-3/2}$ prefactor in planar-contact induced-current scans}

A beam generates carriers at depth $z$ and distance $x$ from the edge of a shallow planar junction. If the surrounding surface has infinite recombination velocity, the collected fraction $Q$ approaches
\begin{equation}
Q_\infty=z\sqrt{\frac{L}{2\pi}}\;x^{-3/2}e^{-x/L},
\qquad x\gg L,\quad x\gg z^2/L,
\label{eq:law}
\end{equation}
where $L$ is the minority-carrier diffusion length. Two basis functions, a source and its image, suffice to show this.

\subsection*{Source and image}

Model the silicon as a uniform, field-free half-space $z'>0$ in steady state at low injection, with diffusivity $D$. A junction of zero depth covers $x'<0$. The bare abraded surface $x'>0$ is taken as a perfect sink. The excess density therefore vanishes on the whole plane $z'=0$.

A point source at $(x,z)$ generates $G$ pairs per second. The excess density integrated along the edge direction, $N$, obeys
\begin{equation}
D\left(\partial_{x'}^2+\partial_{z'}^2-L^{-2}\right)N=-G\,\delta(x'-x)\,\delta(z'-z).
\end{equation}
A negative image at depth $-z$ enforces the boundary condition:
\begin{equation}
N=\frac{G}{2\pi D}\left[K_0(r_-/L)-K_0(r_+/L)\right],
\end{equation}
with $r_\pm^2=(x'-x)^2+(z'\pm z)^2$ and $K_n$ the modified Bessel functions. Since $K_0'=-K_1$, the flux into the surface has the closed form
\begin{equation}
j=D\,\partial_{z'}N\big|_{z'=0}=\frac{Gz}{\pi Lr}K_1(r/L),
\qquad r^2=(x'-x)^2+z^2.
\end{equation}
Only the flux into $x'<0$ is collected. With $u=x/L$, $\zeta=z/L$ and $t=(x-x')/L$,
\begin{equation}
Q=\frac{\zeta}{\pi}\int_u^\infty\frac{K_1(\rho)}{\rho}\,dt,
\qquad \rho=\sqrt{t^2+\zeta^2}.
\label{eq:Q}
\end{equation}
The induced current has magnitude $qGQ$, with $q$ the elementary charge.

\subsection*{Far from the edge}

For large $\rho$,
\begin{equation}
\frac{K_1(\rho)}{\rho}=\sqrt{\frac{\pi}{2}}\,\rho^{-3/2}e^{-\rho}
\left[1+\frac{3}{8\rho}+O(\rho^{-2})\right].
\end{equation}
Cylindrical spreading supplies $\rho^{-1/2}$, and the partial cancellation between source and image supplies $\rho^{-1}$. Because $0\le\rho-t\le\zeta^2/(2u)$, we may replace $\rho$ by $t$ when $u\gg1$ and $u\gg\zeta^2$. Integration by parts gives
\begin{equation}
\int_u^\infty t^{-3/2}e^{-t}\,dt=u^{-3/2}e^{-u}\left[1-\frac{3}{2u}+O(u^{-2})\right],
\end{equation}
whose leading term turns Eq.~\eqref{eq:Q} into Eq.~\eqref{eq:law}. Keeping also $e^{-\rho}=e^{-t}[1-\zeta^2/(2t)+O(t^{-2})]$ gives, at fixed $\zeta$,
\begin{equation}
\frac{Q}{Q_\infty}=1-\frac{1}{u}\left(\frac98+\frac{\zeta^2}{2}\right)+O(u^{-2}).
\label{eq:corr}
\end{equation}

\subsection*{Numbers}

Take the assumed model values $L=20\,\mu$m and $z=2\,\mu$m.

\begin{center}
\begin{tabular}{ccccc}
$x$ ($\mu$m) & $Q$, Eq.~\eqref{eq:Q} & $Q_\infty$, Eq.~\eqref{eq:law} & $Q/Q_\infty$ & Eq.~\eqref{eq:corr}\\
\hline
$100$ & $2.02 \times 10^{-5}$ & $2.40 \times 10^{-5}$ & $0.841$ & $0.774$\\
$200$ & $5.20 \times 10^{-8}$ & $5.73 \times 10^{-8}$ & $0.907$ & $0.887$\\
$400$ & $8.73 \times 10^{-13}$ & $9.19 \times 10^{-13}$ & $0.949$ & $0.944$
\end{tabular}
\end{center}

The ratio rises toward one with distance. For a deep source, $x\gg L$ and $x\gg z$ are not enough: at $x=100L$ and $z=10L$, Eq.~\eqref{eq:Q} gives $Q/Q_\infty=0.60$, because $z^2$ is comparable to $xL$.

To extract $L$ from a scan, match $Q\propto x^{-p}e^{-x/L_p}$ at two positions:
\begin{equation}
L_p=\frac{x_2-x_1}{\ln\left[x_1^pQ(x_1)/\left(x_2^pQ(x_2)\right)\right]}.
\end{equation}
For the first two rows, a plain exponential ($p=0$) gives $16.8\,\mu$m, which is $16$\% below the model's diffusion length. Including the prefactor ($p=3/2$) gives $20.3\,\mu$m, which is $1.6$\% above it.